# Piezoelectric stiffening of acoustic waves in zincblende GaAs: a numerical check

```python
"""
Piezoelectrically stiffened acoustic waves in zincblende GaAs.

Result under test: rho v^2 a = Gamma a, with
    Gamma_ik = c_ijkl n_j n_l + h_i h_k / eps,
    h = 2 e14 (ny nz, nz nx, nx ny).
n: unit propagation direction; a: polarisation; rho: mass density;
c: stiffness at constant electric field and entropy; eps: permittivity
at constant strain; e14: piezoelectric stress constant (engineering shear).
Cube axes are the coordinate axes. All internal quantities are in SI.
Material parameters are rough typical values for GaAs near 300 K.
"""
import itertools
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const

rng = np.random.default_rng(7)

# Rough material parameters
c11, c12, c44 = 119e9, 54e9, 59.5e9
rho = 5320.0
e14 = -0.16
eps_r = 12.9
eps = eps_r * const.epsilon_0
mu0 = const.mu_0


def cubic_stiffness(a, b, s):
    """Cubic stiffness tensor with constants c11=a, c12=b, c44=s."""
    c = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            c[i, i, j, j] = a if i == j else b
            if i != j:
                c[i, j, i, j] = s
                c[i, j, j, i] = s
    return c


unit_piezo = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    unit_piezo[p] = 1.0
stiffness = cubic_stiffness(c11, c12, c44)
piezo = e14 * unit_piezo

# ---- Tensor forms from the tetrahedral point group ----
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            operations.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(operations) == 24
raw_e = rng.normal(size=(3, 3, 3))
raw_e = raw_e + raw_e.transpose(0, 2, 1)
raw_c = rng.normal(size=(3, 3, 3, 3))
raw_c = raw_c + raw_c.transpose(1, 0, 2, 3)
raw_c = raw_c + raw_c.transpose(0, 1, 3, 2)
raw_c = raw_c + raw_c.transpose(2, 3, 0, 1)


def average_e(group):
    return sum(np.einsum('ai,bj,ck,ijk->abc', R, R, R, raw_e)
               for R in group) / len(group)


mean_e = average_e(operations)
assert abs(mean_e[0, 1, 2]) > 1e-3
assert np.allclose(mean_e, mean_e[0, 1, 2] * unit_piezo, atol=1e-12)
assert np.allclose(average_e(operations + [-R for R in operations]),
                   0, atol=1e-12)
mean_c = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, raw_c)
             for R in operations) / 24
assert np.allclose(mean_c, cubic_stiffness(
    mean_c[0, 0, 0, 0], mean_c[0, 0, 1, 1], mean_c[0, 1, 0, 1]), atol=1e-12)

# ---- Symbolic field equations against the explicit matrix entries ----
X = sp.symbols('x y z', real=True)
Q = sp.symbols('q1:4', positive=True)
A = sp.symbols('a1:4')
s11, s12, s44, se, sperm = sp.symbols('c11 c12 c44 e14 eps', positive=True)
phi0 = sp.symbols('phi0')
wave = sp.exp(sp.I * sum(q * x for q, x in zip(Q, X)))
u = [a * wave for a in A]
field = [-sp.diff(phi0 * wave, x) for x in X]
strain = [[(sp.diff(u[i], X[j]) + sp.diff(u[j], X[i])) / 2
           for j in range(3)] for i in range(3)]
stress = [[0] * 3 for _ in range(3)]
for i in range(3):
    for j in range(3):
        if i == j:
            stress[i][i] = s11 * strain[i][i] + s12 * sum(
                strain[m][m] for m in range(3) if m != i)
        else:
            stress[i][j] = 2 * s44 * strain[i][j] - se * field[3 - i - j]
displacement = [sperm * field[i] + 2 * se * strain[(i + 1) % 3][(i + 2) % 3]
                for i in range(3)]
gauss = sp.expand(sum(sp.diff(displacement[i], X[i])
                      for i in range(3)) / wave)
potential = sp.solve(gauss, phi0)[0]
q2 = sum(q**2 for q in Q)
for i in range(3):
    force = sp.expand(sum(sp.diff(stress[i][j], X[j])
                          for j in range(3)) / wave)
    force = force.subs(phi0, potential)
    j, k = (i + 1) % 3, (i + 2) % 3
    row = (s11 * Q[i]**2 + s44 * (Q[j]**2 + Q[k]**2)
           + 4 * se**2 * Q[j]**2 * Q[k]**2 / (sperm * q2)) * A[i]
    for m, other in ((j, k), (k, j)):
        row += ((s12 + s44) * Q[i] * Q[m]
                + 4 * se**2 * Q[i] * Q[m] * Q[other]**2 / (sperm * q2)) * A[m]
    assert sp.simplify(force + row) == 0


# ---- Stiffened matrix, and the independent elastic-Maxwell problem ----
def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def bare_matrix(n):
    return np.einsum('ijkl,j,l->ik', stiffness, n, n)


def piezo_vector(n):
    return 2 * e14 * np.array([n[1] * n[2], n[2] * n[0], n[0] * n[1]])


def stiffened_matrix(n):
    h = piezo_vector(n)
    return bare_matrix(n) + np.outer(h, h) / eps


def maxwell_squared_speeds(n, digits=40):
    """Squared acoustic speeds; unknowns are displacement and i*E, at k=1."""
    with mp.workdps(digits):
        g = bare_matrix(n)
        b = np.einsum('pij,j->pi', piezo, n)
        nm = [mp.mpf(float(t)) for t in n]
        length = mp.sqrt(sum(t * t for t in nm))
        nm = [t / length for t in nm]
        left, right = mp.zeros(6), mp.zeros(6)
        for i in range(3):
            right[i, i] = mp.mpf(rho)
            right[i + 3, i + 3] = mp.mpf(mu0) * mp.mpf(eps)
            for j in range(3):
                left[i, j] = mp.mpf(float(g[i, j]))
                left[i, j + 3] = mp.mpf(float(b[j, i]))
                left[i + 3, j + 3] = (1 if i == j else 0) - nm[i] * nm[j]
                right[i + 3, j] = -mp.mpf(mu0) * mp.mpf(float(b[i, j]))
        values = mp.eig(right**-1 * left, left=False, right=False)
        values = sorted([mp.re(t) for t in values])
        return values[1:4]     # one static root below, two photons above


n100, n110, n111 = unit([1, 0, 0]), unit([1, 1, 0]), unit([1, 1, 1])
for n in (n100, n110, n111, unit([1, 2, 3]), unit([-2, 1, 4])):
    full = np.array([float(t) for t in maxwell_squared_speeds(n)]) * rho
    assert np.allclose(full, np.linalg.eigvalsh(stiffened_matrix(n)),
                       rtol=1e-9, atol=0)
    if n is not n100:
        bare = np.linalg.eigvalsh(bare_matrix(n))
        assert np.max(np.abs(full / bare - 1)) > 1e-3

# Closed forms and polarisations along the three directions
increase110 = e14**2 / eps
increase111 = 4 * e14**2 / (3 * eps)
cL111 = (c11 + 2 * c12 + 4 * c44) / 3
cL110 = (c11 + c12 + 2 * c44) / 2
cT110 = (c11 - c12) / 2
cT111 = (c11 - c12 + c44) / 3
modes = [(n100, [1, 0, 0], c11), (n100, [0, 1, 0], c44),
         (n100, [0, 0, 1], c44), (n110, [1, 1, 0], cL110),
         (n110, [1, -1, 0], cT110), (n110, [0, 0, 1], c44 + increase110),
         (n111, [1, 1, 1], cL111 + increase111),
         (n111, [1, -1, 0], cT111), (n111, [1, 1, -2], cT111)]
for n, pol, value in modes:
    h_def = np.einsum('p,pij,j->i', n, piezo, n)
    gamma = bare_matrix(n) + np.outer(h_def, h_def) / eps
    pol = unit(pol)
    assert np.allclose(gamma @ pol, value * pol, rtol=1e-10, atol=1.0)

# All directions: coupling is largest on [111], no ordered mode is lowered
dirs = rng.normal(size=(20000, 3))
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
hs = np.einsum('np,pij,nj->ni', dirs, piezo, dirs)
h2 = np.sum(hs**2, axis=1) / e14**2
assert h2.max() <= 4 / 3 + 1e-12 and h2.max() > 1.33
assert np.linalg.norm(dirs[np.argmax(h2)]**2 - 1 / 3) < 0.03
bare_all = np.einsum('ijkl,nj,nl->nik', stiffness, dirs, dirs)
stiff_all = bare_all + hs[:, :, None] * hs[:, None, :] / eps
assert np.min(np.linalg.eigvalsh(stiff_all)
              - np.linalg.eigvalsh(bare_all)) > -1.0   # Pa, rounding only

# Electromagnetic softening of [100] shear waves
def softening(digits):
    with mp.workdps(digits):
        v2 = maxwell_squared_speeds(n100, digits)[0]
        return float(v2 * mp.mpf(rho) / mp.mpf(c44) - 1)


soft = softening(40)
soft_shift = abs(softening(60) / soft - 1)
v2_shear = c44 / rho
soft_formula = -e14**2 * mu0 * v2_shear / (1 - mu0 * eps * v2_shear) / c44
assert soft < 0 and abs(soft / soft_formula - 1) < 1e-6
assert soft_shift < 1e-6

# ---- Worked example ----
frequency, thickness, temperature = 1e9, 0.5e-3, 300.0
omega = 2 * np.pi * frequency
K110, K111 = increase110 / c44, increase111 / cL111
v110_bare, v110 = np.sqrt(c44 / rho), np.sqrt((c44 + increase110) / rho)
v111_bare, v111 = np.sqrt(cL111 / rho), np.sqrt((cL111 + increase111) / rho)
k110 = omega / v110
shear = 1e-5                                 # engineering shear amplitude
amplitude = shear / k110
numbers = {Q[0]: k110 / np.sqrt(2), Q[1]: k110 / np.sqrt(2), Q[2]: 0,
           A[0]: 0, A[1]: 0, A[2]: amplitude, se: e14, sperm: eps}
E_wave = k110 * abs(complex(potential.subs(numbers)))
assert abs(E_wave / (abs(e14) * shear / eps) - 1) < 1e-10
intensity = 0.5 * rho * v110 * (omega * amplitude)**2


# ---- Free carriers: formula against coupled time evolution ----
def retained(relaxation, diffusion, w=1.0):
    """Complex fraction of stiffening left; rates share the unit of w."""
    return 1 / (1 + relaxation / (diffusion - 1j * w))


def retained_from_dynamics(relaxation, diffusion, coupling):
    """Variables: displacement, velocity, scaled free charge."""
    evolution = np.array([
        [0, 1, 0],
        [-1 - coupling, 0, -coupling],
        [-relaxation, 0, -relaxation - diffusion]], float)
    w = 1j * np.linalg.eigvals(evolution)
    w = w[np.argmax(w.real)]
    return (w**2 - 1) / coupling


mobility = 0.7                               # m^2/(V s), rough
diffusivity = mobility * const.k * temperature / const.e
density = 1e22                               # m^-3, doped comparison
resistivity = 1e5                            # ohm m, semi-insulating
rate_doped = const.e * density * mobility / eps
rate_semi = 1 / (resistivity * eps)
rate_diff = diffusivity * k110**2
for rc, rd in ((rate_doped / omega, rate_diff / omega),
               (rate_semi / omega, rate_diff / omega), (1.0, 0.1), (3.0, 2.0)):
    assert abs(retained_from_dynamics(rc, rd, K110)
               - retained(rc, rd)) < K110    # frequency shift is of order K^2
left_doped = retained(rate_doped, rate_diff, omega).real
lost_semi = 1 - retained(rate_semi, rate_diff, omega).real
mass = 0.067 * const.m_e
free_path = (mobility * mass / const.e
             * np.sqrt(3 * const.k * temperature / mass))

# ---- Adiabatic correction: formula against constant-entropy stress ----
alpha, specific_heat = 6e-6, 330.0
thermal_stress = alpha * (c11 + 2 * c12)
heat = rho * specific_heat
adiabatic = temperature * thermal_stress**2 / heat


def thermal_part_of_stress(s):
    warming = temperature * np.expm1(-thermal_stress * s / heat)
    return -thermal_stress * warming


ds = 1e-5
slope = (thermal_part_of_stress(ds) - thermal_part_of_stress(-ds)) / (2 * ds)
assert abs(slope / adiabatic - 1) < 1e-6
thermal_diffusivity = 2.5e-5
heat_flow_ratio = omega * thermal_diffusivity / v111**2

# Other neglected effects, from rough inputs
drift = 1e-4                                 # fractional fall of c44 per K
lattice = 0.565e-9
half_phase = k110 * lattice / 2
chain_slowing = 1 - np.sin(half_phase) / half_phase
optical_frequency = 8e12
breakdown = 4e7                              # V/m
nonlinear_factor = 10.0

print(f"c11, c12, c44 (rough): {c11/1e9:.1f}, {c12/1e9:.1f}, {c44/1e9:.1f} GPa")
print(f"density (rough): {rho:.0f} kg/m^3")
print(f"e14 (rough): {e14:.2f} C/m^2 = {e14*100:.0f} uC/cm2")
print(f"relative permittivity (rough): {eps_r:.1f}")
print(f"frequency: {frequency/1e9:.1f} GHz; wafer: {thickness*1e3:.1f} mm")
print(f"temperature: {temperature:.0f} K")
print(f"[100] L and T stiffness: {c11/1e9:.3f}, {c44/1e9:.3f} GPa")
print(f"[100] L and T speed: {np.sqrt(c11/rho):.1f}, {v110_bare:.1f} m/s")
print(f"[110] z-shear stiffness increase: {increase110/1e9:.4f} GPa")
print(f"[110] z-shear stiffened: {(c44+increase110)/1e9:.4f} GPa")
print(f"[110] z-shear K^2: {K110:.5f}")
print(f"[110] z-shear speed bare, stiffened: {v110_bare:.2f}, {v110:.2f} m/s")
print(f"[110] z-shear speed gain: {v110-v110_bare:.2f} m/s")
print(f"[110] L and in-plane T stiffness: {cL110/1e9:.2f}, {cT110/1e9:.2f} GPa")
print(f"[111] L bare stiffness: {cL111/1e9:.4f} GPa")
print(f"[111] L stiffness increase: {increase111/1e9:.4f} GPa")
print(f"[111] L stiffened: {(cL111+increase111)/1e9:.4f} GPa")
print(f"[111] L K^2: {K111:.5f}")
print(f"[111] L speed bare, stiffened: {v111_bare:.2f}, {v111:.2f} m/s")
print(f"[111] L speed gain: {v111-v111_bare:.2f} m/s")
print(f"[111] T stiffness: {cT111/1e9:.2f} GPa")
print(f"[110] transit bare, stiffened: {thickness/v110_bare*1e9:.3f}, "
      f"{thickness/v110*1e9:.3f} ns")
print(f"[111] transit bare, stiffened: {thickness/v111_bare*1e9:.3f}, "
      f"{thickness/v111*1e9:.3f} ns")
print(f"[110] z-shear wavelength: {2*np.pi/k110*1e6:.3f} um")
print(f"chosen engineering shear amplitude: {shear:.1e}")
print(f"wave field amplitude: {E_wave/1e8:.3e} MV/cm")
print(f"wave intensity: {intensity/1e4:.3f} W/cm2")
print(f"breakdown field (rough): {breakdown/1e8:.2f} MV/cm")
print(f"wave field / breakdown field: {E_wave/breakdown:.2e}")
print(f"[100] T fractional Maxwell change of stiffness: {soft:.3e}")
print(f"its fractional shift, 40 to 60 digits: {soft_shift:.1e}")
print(f"semi-insulating resistivity (rough): {resistivity*100:.1e} ohm cm")
print(f"semi-insulating relaxation rate: {rate_semi:.2e} 1/s")
print(f"fraction of stiffening lost, semi-insulating: {lost_semi:.2e}")
print(f"doped case density: {density/1e6:.1e} cm^-3")
print(f"mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"carrier diffusivity: {diffusivity*1e4:.1f} cm2/s")
print(f"doped relaxation rate: {rate_doped:.2e} 1/s")
print(f"diffusion rate D k^2: {rate_diff:.2e} 1/s; omega: {omega:.2e} 1/s")
print(f"fraction of stiffening left, doped: {left_doped:.4f}")
print(f"k times carrier free path (m*=0.067 m_e): {k110*free_path:.3f}")
print(f"c44 temperature drift (rough): {-drift:.1e} per K")
print(f"warming that cancels [110] stiffening: {K110/drift:.1f} K")
print(f"thermal expansion (rough): {alpha:.1e} 1/K")
print(f"specific heat (rough): {specific_heat:.0f} J/(kg K)")
print(f"adiabatic minus isothermal L stiffness: {adiabatic/1e9:.4f} GPa")
print(f"thermal diffusivity (rough): {thermal_diffusivity*1e4:.2f} cm2/s")
print(f"[111] L heat-flow ratio omega D_th/v^2: {heat_flow_ratio:.2e}")
print(f"lattice constant (rough): {lattice*1e9:.3f} nm")
print(f"simple-chain fractional slowing (cube-edge spacing): {chain_slowing:.2e}")
print(f"optical phonon frequency (rough): {optical_frequency/1e12:.1f} THz")
print(f"(frequency/optical frequency)^2: {(frequency/optical_frequency)**2:.2e}")
print(f"longitudinal-wave elastic nonlinearity, {nonlinear_factor:.0f} x strain (rough): "
      f"{nonlinear_factor*shear:.1e}")
print(f"largest sampled |h|^2/e14^2: {h2.max():.5f}")
print("done: every assertion held")
```

Output:

```
c11, c12, c44 (rough): 119.0, 54.0, 59.5 GPa
density (rough): 5320 kg/m^3
e14 (rough): -0.16 C/m^2 = -16 uC/cm2
relative permittivity (rough): 12.9
frequency: 1.0 GHz; wafer: 0.5 mm
temperature: 300 K
[100] L and T stiffness: 119.000, 59.500 GPa
[100] L and T speed: 4729.5, 3344.3 m/s
[110] z-shear stiffness increase: 0.2241 GPa
[110] z-shear stiffened: 59.7241 GPa
[110] z-shear K^2: 0.00377
[110] z-shear speed bare, stiffened: 3344.28, 3350.57 m/s
[110] z-shear speed gain: 6.29 m/s
[110] L and in-plane T stiffness: 146.00, 32.50 GPa
[111] L bare stiffness: 155.0000 GPa
[111] L stiffness increase: 0.2988 GPa
[111] L stiffened: 155.2988 GPa
[111] L K^2: 0.00193
[111] L speed bare, stiffened: 5397.72, 5402.92 m/s
[111] L speed gain: 5.20 m/s
[111] T stiffness: 41.50 GPa
[110] transit bare, stiffened: 149.509, 149.228 ns
[111] transit bare, stiffened: 92.632, 92.543 ns
[110] z-shear wavelength: 3.351 um
chosen engineering shear amplitude: 1.0e-05
wave field amplitude: 1.401e-04 MV/cm
wave intensity: 1.001 W/cm2
breakdown field (rough): 0.40 MV/cm
wave field / breakdown field: 3.50e-04
[100] T fractional Maxwell change of stiffness: -6.047e-12
its fractional shift, 40 to 60 digits: 0.0e+00
semi-insulating resistivity (rough): 1.0e+07 ohm cm
semi-insulating relaxation rate: 8.76e+04 1/s
fraction of stiffening lost, semi-insulating: 1.36e-06
doped case density: 1.0e+16 cm^-3
mobility (rough): 7000 cm2/Vs
carrier diffusivity: 181.0 cm2/s
doped relaxation rate: 9.82e+12 1/s
diffusion rate D k^2: 6.36e+10 1/s; omega: 6.28e+09 1/s
fraction of stiffening left, doped: 0.0064
k times carrier free path (m*=0.067 m_e): 0.226
c44 temperature drift (rough): -1.0e-04 per K
warming that cancels [110] stiffening: 37.7 K
thermal expansion (rough): 6.0e-06 1/K
specific heat (rough): 330 J/(kg K)
adiabatic minus isothermal L stiffness: 0.3170 GPa
thermal diffusivity (rough): 0.25 cm2/s
[111] L heat-flow ratio omega D_th/v^2: 5.38e-03
lattice constant (rough): 0.565 nm
simple-chain fractional slowing (cube-edge spacing): 4.68e-08
optical phonon frequency (rough): 8.0 THz
(frequency/optical frequency)^2: 1.56e-08
longitudinal-wave elastic nonlinearity, 10 x strain (rough): 1.0e-04
largest sampled |h|^2/e14^2: 1.33333
done: every assertion held
```
